# When a Kramers–Kronig transform needs the DC-conductivity pole: a numerical check

```python
"""
Result under test (time factor exp(-i w t), eps_inf = high-frequency limit):
  Im eps(w) = -(1/pi) P int [Re eps(x) - eps_inf]/(x - w) dx + A/w
for the Drude permittivity eps = eps_inf - wp^2/(w (w + i gamma)).
A = 4 pi sigma0 in atomic units = hbar sigma0/epsilon_0 as an energy.
wp: unscreened plasma energy, gamma: scattering energy, sigma0: dc conductivity.
All energies in the program are in eV. P int is a principal-value integral.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- model parameters (round or rough typical values) ----------
density_cm3 = 1e20
mobility_cm2 = 100.0
eps_inf = 11.7
mass_long, mass_trans, valleys = 0.92, 0.19, 6
temperature = 300.0
map_scale = 0.2            # L in x = L tan(theta/2), eV
photon = 0.8

n_si = density_cm3 * 1e6
mu_si = mobility_cm2 * 1e-4
mass_cond = 3 / (1 / mass_long + 2 / mass_trans)
mass_dos = (mass_long * mass_trans**2) ** (1 / 3)
hbar_ev = sc.hbar / sc.e
gamma = hbar_ev * sc.e / (mass_cond * sc.m_e * mu_si)
wp = hbar_ev * np.sqrt(n_si * sc.e**2 / (sc.epsilon_0 * mass_cond * sc.m_e))
sigma0 = n_si * sc.e * mu_si
A = hbar_ev * sigma0 / sc.epsilon_0


def chi(z):
    return -wp**2 / (z * (z + 1j * gamma))


def drude_real(x):
    return -wp**2 / (x**2 + gamma**2)


def principal_value(func, w, n):
    """P int func(x)/(x-w) dx for even func, n samples straddling x = w."""
    h = 2 * np.pi / n
    delta = (np.arange(n) + 0.5) * h
    x = map_scale * np.tan(np.arctan(w / map_scale) + delta / 2)
    return 0.5 * h * np.sum(func(x) / np.tan(delta / 2))


def bare_transform(func, w, n=400):
    return -principal_value(func, w, n) / np.pi


def pole_weight(func, n=400):
    """-(1/pi) times the integral of func over the whole real axis."""
    h = 2 * np.pi / n
    x = map_scale * np.tan(((np.arange(n) + 0.5) * h - np.pi) / 2)
    area = h * np.sum(func(x) * (map_scale**2 + x**2)) / (2 * map_scale)
    return -area / np.pi


# ---------- atomic-unit algebra against SI-based numbers ----------
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
sigma_au = n_si * a0**3 * mu_si / (a0**2 * sc.e / sc.hbar)
assert abs(4 * np.pi * sigma_au * hartree / A - 1) < 1e-7

# ---------- removing the pole leaves a function regular above the axis ----------
ws, gs, ps = sp.symbols("w g p", positive=True)
difference = (-ps**2 / (ws * (ws + sp.I * gs)) - sp.I * ps**2 / (gs * ws)
              + sp.I * ps**2 / (gs * (ws + sp.I * gs)))
assert sp.simplify(difference) == 0

# ---------- equation of motion after an impulse gives chi and the plateau A ----------
z_test = 0.1 + 0.05j


def motion(t, y):
    return [y[1], -gamma * y[1], y[0] * np.exp(1j * z_test * t)]


run = solve_ivp(motion, (0, 800), np.array([0, wp**2, 0], dtype=complex),
                method="DOP853", rtol=1e-10, atol=1e-12)
assert run.success
assert abs(run.y[2, -1] / chi(z_test) - 1) < 1e-6
assert abs(run.y[0, -1] / A - 1) < 1e-6
plateau = run.y[0, -1].real

# ---------- recovery, and failure of the transform alone ----------
energies = np.array([0.02, 0.05, 0.1, 0.2, photon])
direct = chi(energies).imag
bare = np.array([bare_transform(drude_real, w) for w in energies])
A_sum = pole_weight(drude_real)
recovered = bare + A_sum / energies
assert abs(A_sum / A - 1) < 1e-9
assert np.allclose(recovered, direct, rtol=1e-7, atol=0)
assert np.all(bare < 0) and np.all(direct > 0)
assert np.allclose((direct - bare) * energies, A, rtol=1e-9)


# ---------- adaptive Cauchy quadrature as a separate road ----------
def band_pv(w, top):
    return quad(lambda x: 2 * w * drude_real(x) / (x + w), 0, top,
                weight="cauchy", wvar=w, limit=500)[0]


for w in energies:
    tail = quad(lambda x: 2 * w * drude_real(x) / (x**2 - w**2),
                2.0, np.inf, limit=300)[0]
    closed = np.pi * wp**2 * w / (gamma * (w**2 + gamma**2))
    separate = band_pv(w, 2.0) + tail
    assert abs(separate / closed - 1) < 1e-6
    assert abs(separate / principal_value(drude_real, w, 400) - 1) < 1e-6

# ---------- above the real axis the spike is resolved: no extra term ----------
eta = 0.01


def lifted_real(x):
    return chi(x + 1j * eta).real


lifted = np.array([bare_transform(lifted_real, w, 800) for w in energies])
assert np.allclose(lifted, chi(energies + 1j * eta).imag, rtol=1e-7, atol=1e-9)
assert abs(pole_weight(lifted_real, 800)) < 1e-7


# ---------- bound oscillator: no pole; mixture: only the free part counts ----------
def bound(x):
    return 0.5 / (0.3**2 - x**2 - 0.1j * x)


def mixed_real(x):
    return drude_real(x) + bound(x).real


bound_weight = pole_weight(lambda x: bound(x).real)
assert abs(bound_weight) < 1e-9
for w in energies:
    assert abs(bare_transform(lambda x: bound(x).real, w) - bound(w).imag) < 1e-9
    mixed = bare_transform(mixed_real, w) + pole_weight(mixed_real) / w
    assert abs(mixed - chi(w).imag - bound(w).imag) < 1e-8

# ---------- geometric convergence ----------
rho = abs(map_scale - gamma) / (map_scale + gamma)
targets = map_scale * np.tan(np.linspace(0.01, 3.1, 800) / 2)
target_bare = chi(targets).imag - A / targets
sizes = [8, 16, 32, 64]
errors = [max(abs(bare_transform(drude_real, w, n) - e)
              for w, e in zip(targets, target_bare)) for n in sizes]
rate = (errors[2] / errors[1]) ** (1 / (sizes[2] - sizes[1]))
assert abs(np.log(rate) / np.log(rho) - 1) < 0.05
assert errors[3] < 1e-8

# ---------- sensitivity to sigma0 and to a finite data band ----------
shifted = bare[-1] + 1.01 * A / photon
amplification = (shifted - recovered[-1]) / recovered[-1] / 0.01
assert abs(amplification / (1 + photon**2 / gamma**2) - 1) < 1e-5
band_top = 2.0
A_band = -2 / np.pi * quad(drude_real, 0, band_top, limit=300)[0]
band_errors = []
for w in (0.1, photon):
    part = -band_pv(w, band_top) / np.pi
    true = chi(w).imag
    band_errors.append([100 * ((part + a / w) / true - 1) for a in (A, A_band)])
    assert abs(band_errors[-1][0]) < abs(band_errors[-1][1])


# ---------- size of neglected effects ----------
def loss_ratio(weights, lifetimes, w):
    """Loss relative to Drude at equal sigma0 and equal plasma energy."""
    weights = np.asarray(weights) / np.sum(weights)
    tau = np.asarray(lifetimes) / np.sum(weights * lifetimes) / gamma
    return np.sum(weights * tau / (1 + (w * tau) ** 2)) * (gamma**2 + w**2) / gamma


def statistics(temp):
    """Chemical potential (eV) and loss ratio for lifetime ~ energy^(3/2)."""
    states = 2 * valleys * (mass_dos * sc.m_e * sc.k * temp
                            / (2 * np.pi * sc.hbar**2)) ** 1.5

    def excess(eta_c):
        occupied = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta_c)),
                        0, 80, limit=300)[0]
        return states * 2 / np.sqrt(np.pi) * occupied / n_si - 1

    eta_c = brentq(excess, -5, 20)
    x = (np.arange(60000) + 0.5) * 1e-3
    weights = x**1.5 / (4 * np.cosh((x - eta_c) / 2) ** 2)
    return eta_c * sc.k * temp / sc.e, loss_ratio(weights, x**1.5, photon)


chem, kinetic_300 = statistics(temperature)
kinetic_400 = statistics(400.0)[1]
assert abs(loss_ratio([1, 2], np.array([1.0, 1.0]), photon) - 1) < 1e-12
aniso = loss_ratio([1 / mass_long, 2 / mass_trans], np.array([0.5, 1.0]), photon)
double_gamma = 2 * (photon**2 + gamma**2) / (photon**2 + 4 * gamma**2)
nonparabolic = 0.5         # rough coefficient, 1/eV
mass_factor = 1 + 2 * nonparabolic * chem
bound_energy = 4.0         # rough mean interband energy, eV
background = (eps_inf - 1) * (1 / (1 - (photon / bound_energy) ** 2) - 1)

eps_full = eps_inf + drude_real(photon) + 1j * recovered[-1]
hbar_c_cm = sc.hbar * sc.c / sc.e * 100
absorption = 2 * photon * np.sqrt(eps_full).imag / hbar_c_cm
wavelength = sc.h * sc.c / sc.e / photon * 1e9

# ---------- output ----------
print(f"density = {density_cm3:.1e} cm^-3")
print(f"mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"temperature = {temperature:.0f} K")
print(f"eps_inf = {eps_inf:.1f}")
print(f"longitudinal, transverse mass = {mass_long}, {mass_trans} m_e")
print(f"conductivity mass = {mass_cond:.4f} m_e")
print(f"plasma energy wp = {wp:.4f} eV")
print(f"scattering energy gamma = {gamma:.5f} eV")
print(f"dc conductivity = {sigma0 / 100:.1f} S/cm")
print(f"pole weight from n e mu = {A:.5f} eV")
print(f"pole weight from Re eps = {A_sum:.5f} eV")
print(f"long-time kernel plateau = {plateau:.5f} eV")
print(f"pole weight, bound oscillator = {bound_weight:.1e} eV")
print("w(eV) | Re eps | bare | pole | sum | direct Im eps")
for w, b, r, d in zip(energies, bare, recovered, direct):
    print(f"{w:.2f} | {eps_inf + drude_real(w):.4f} | {b:.5f} | "
          f"{A_sum / w:.5f} | {r:.5f} | {d:.5f}")
print(f"map scale L = {map_scale:.2f} eV")
print(f"predicted error factor per sample = {rho:.4f}")
print(f"observed error factor per sample = {rate:.4f}")
for n, e in zip(sizes, errors):
    print(f"N = {n}: largest error of bare transform = {e:.2e}")
print(f"wavelength at {photon} eV = {wavelength:.1f} nm")
print(f"absorption coefficient at {photon} eV = {absorption:.1f} cm^-1")
print(f"sigma0 error amplification at {photon} eV = {amplification:.1f}")
print(f"data band ends at {band_top:.1f} eV; errors of Im eps:")
for w, pair in zip((0.1, photon), band_errors):
    print(f" {w} eV, electrical sigma0: {pair[0]:.3f} %")
    print(f" {w} eV, band-limited sum rule: {pair[1]:.1f} %")
print(f"neglected effects at {photon} eV:")
print(f" chemical potential at 300 K = {chem:.4f} eV")
print(f" thermal energy at 300 K = {sc.k * temperature / sc.e:.4f} eV")
print(f" photon energy / chemical potential = {photon / chem:.1f}")
print(f" loss ratio, tau ~ E^1.5, 300 K = {kinetic_300:.3f}")
print(f" loss ratio, same, 400 K, mobility fixed = {kinetic_400:.3f}")
print(f" loss ratio, longitudinal tau halved = {aniso:.3f}")
print(f" loss ratio, optical gamma doubled = {double_gamma:.3f}")
print(f" nonparabolicity coefficient = {nonparabolic:.1f} 1/eV")
print(f" nonparabolic mass factor at the chemical potential = {mass_factor:.3f}")
print(f" assumed interband energy = {bound_energy:.1f} eV")
print(f" background change of Re eps = {background:.3f}")
print(f" free-carrier contribution to Re eps = {drude_real(photon):.3f}")
print("done: every assertion held")
```

Running it gives:

```
density = 1.0e+20 cm^-3
mobility = 100 cm2/Vs
temperature = 300 K
eps_inf = 11.7
longitudinal, transverse mass = 0.92, 0.19 m_e
conductivity mass = 0.2583 m_e
plasma energy wp = 0.7306 eV
scattering energy gamma = 0.04481 eV
dc conductivity = 1602.2 S/cm
pole weight from n e mu = 11.91043 eV
pole weight from Re eps = 11.91043 eV
long-time kernel plateau = 11.91043 eV
pole weight, bound oscillator = 1.3e-16 eV
w(eV) | Re eps | bare | pole | sum | direct Im eps
0.02 | -209.9292 | -98.90915 | 595.52149 | 496.61234 | 496.61234
0.05 | -106.6940 | -132.09278 | 238.20859 | 106.11581 | 106.11581
0.10 | -32.7492 | -99.18450 | 119.10430 | 19.91979 | 19.91979
0.20 | -1.0061 | -56.70505 | 59.55215 | 2.84710 | 2.84710
0.80 | 10.8686 | -14.84146 | 14.88804 | 0.04657 | 0.04657
map scale L = 0.20 eV
predicted error factor per sample = 0.6339
observed error factor per sample = 0.6344
N = 8: largest error of bare transform = 1.37e+01
N = 16: largest error of bare transform = 3.73e-01
N = 32: largest error of bare transform = 2.57e-04
N = 64: largest error of bare transform = 1.19e-10
wavelength at 0.8 eV = 1549.8 nm
absorption coefficient at 0.8 eV = 572.7 cm^-1
sigma0 error amplification at 0.8 eV = 319.7
data band ends at 2.0 eV; errors of Im eps:
 0.1 eV, electrical sigma0: -0.007 %
 0.1 eV, band-limited sum rule: -8.5 %
 0.8 eV, electrical sigma0: -26.952 %
 0.8 eV, band-limited sum rule: -482.9 %
neglected effects at 0.8 eV:
 chemical potential at 300 K = 0.0652 eV
 thermal energy at 300 K = 0.0259 eV
 photon energy / chemical potential = 12.3
 loss ratio, tau ~ E^1.5, 300 K = 1.499
 loss ratio, same, 400 K, mobility fixed = 1.649
 loss ratio, longitudinal tau halved = 1.041
 loss ratio, optical gamma doubled = 1.981
 nonparabolicity coefficient = 0.5 1/eV
 nonparabolic mass factor at the chemical potential = 1.065
 assumed interband energy = 4.0 eV
 background change of Re eps = 0.446
 free-carrier contribution to Re eps = -0.831
done: every assertion held
```
